# Tunnelling Figure of Merit for Gate Dielectrics at Fixed Equivalent Oxide Thickness

## The decision that depends on the result

A screening calculation for the gate dielectric of a two-dimensional channel must choose the quantity by which films are ranked. If the gate capacitance is held fixed, a larger permittivity allows a thicker film, but a low barrier or a small tunnelling mass can cancel the gain. The product $\kappa\sqrt{m\phi}$ combines the three properties when the film voltage is small compared with the barrier. At larger voltage it needs a correction that can reverse a ranking. If the channel surface is inert and the film needs a seed layer, the stack must be ranked, not the main film alone.

## Conventions and fixed quantities

Here $\kappa$ is the static relative permittivity normal to the film, and $m$ is its tunnelling mass in units of the free-electron mass $m_0$. The barrier $\phi$ is the energy of the film's conduction-band edge above that of the channel, before a field is applied. Energies are in eV and lengths in nm. For a hole channel, the valence-band offset and mass take these places.

The equivalent oxide thickness, EOT, refers to the film stack without the channel's own capacitance. With $\kappa_{\rm ox}=3.9$ for the reference oxide, equal capacitance per area means

$$
\frac{\varepsilon_0\kappa}{t}=\frac{\varepsilon_0\kappa_{\rm ox}}{\rm EOT}
\quad\Longrightarrow\quad
t=\frac{\kappa\,{\rm EOT}}{\kappa_{\rm ox}} .
$$

The voltage $V$ across the film is also held fixed. It differs from the applied gate voltage by the work-function difference and the potential taken up in the channel. All films compared then carry the same displacement, $D=\varepsilon_0\kappa_{\rm ox}V/{\rm EOT}$.

Electrons tunnel from the channel band edge to a positive metal gate, whose states at that energy are taken as empty. The limit $V\to0$ below is a limit of the exponent. The net current itself vanishes there, because the reverse flow cancels it.

## From the wave equation to the exponent

The model has one parabolic decay branch, no charge or traps in the film, and no image force. Disorder is assumed to supply any in-plane momentum needed to enter the film. With the electron energy as zero and $\phi(x)$ as the local barrier, a layer of constant mass obeys

$$
-\frac{\hbar^2}{2m m_0}\psi''+\phi(x)\psi=0,
\qquad
\psi''=q^2\psi,\qquad
q(x)=\frac{\sqrt{2m m_0\phi(x)}}{\hbar}.
$$

Write the decaying solution as $\psi=\exp(-\int\theta\,dx)$. Then $\psi'=-\theta\psi$ and $\psi''=(\theta^2-\theta')\psi$, so

$$
\theta^2-\theta'=q^2 .
$$

If $q$ changes little over one decay length, $|q'|\ll q^2$, the leading solution is $\theta=q$. Setting $\theta=q+\delta$ and keeping first-order terms gives $2q\delta=q'$, or $\delta=q'/(2q)$. Hence

$$
\psi\propto q^{-1/2}\exp\left(-\int q\,dx\right).
$$

The factor $q^{-1/2}$ depends on the barrier at the ends of the film. At fixed $V$ these end values do not change with thickness, so they belong to the prefactor. The probability $|\psi|^2$ supplies the factor of two in the exponent:

$$
\text{leakage}\propto e^{-S},\qquad S=2\int_0^t q(x)\,dx .
$$

## Using EOT as the coordinate

Let $s$ be the EOT accumulated from the channel, so that $ds=\kappa_{\rm ox}\,dx/\kappa$. Without charge in the film, $D$ is the same in every layer. The electric potential $U$, taken to rise towards the positive gate, satisfies

$$
\frac{dU}{dx}=\frac{D}{\varepsilon_0\kappa},
\qquad
\frac{dU}{ds}=\frac{dU}{dx}\frac{dx}{ds}
=\frac{D}{\varepsilon_0\kappa_{\rm ox}}
=\frac{V}{\rm EOT}.
$$

The permittivity has cancelled: the potential is linear in $s$, even through a stack of different materials. An electron has charge $-e$, so the local barrier of layer $i$ falls towards the gate as $\phi_i-eVs/{\rm EOT}$. With

$$
A=\frac{2\sqrt{2m_0}}{\hbar}=10.246\ {\rm nm^{-1}\,eV^{-1/2}},
$$

and $dx=\kappa\,ds/\kappa_{\rm ox}$, the exponent becomes

$$
S=\frac{A}{\kappa_{\rm ox}}\int_0^{\rm EOT}
\kappa(s)\sqrt{m(s)\left[\phi(s)-\frac{eVs}{\rm EOT}\right]}\,ds .
\tag{1}
$$

Here $\phi(s)$ is the zero-field barrier of the layer at $s$. Where the bracket is negative the electron is classically allowed, and that region contributes no decay.

## Small bias: the figure of merit

For one film at $V\to0$, the integrand in (1) is constant:

$$
S(0)=\frac{A\,{\rm EOT}}{\kappa_{\rm ox}}F,
\qquad
F=\kappa\sqrt{m\phi}.
\tag{2}
$$

The permittivity enters to the first power because it sets the physical thickness. Mass and barrier enter as square roots because they set the decay rate. At this order, doubling $\kappa$ is worth as much as multiplying $\phi$ by four.

For a stack, (1) splits into layers of EOT $E_i$:

$$
S(0)=\frac{A}{\kappa_{\rm ox}}\sum_i E_iF_i
=\frac{A\,{\rm EOT}}{\kappa_{\rm ox}}\bar F,
\qquad
\bar F=\frac{\sum_iE_iF_i}{\rm EOT}.
\tag{3}
$$

The weights are shares of EOT, not of physical thickness. A thin layer of low permittivity can therefore carry a large weight.

## Finite bias

For one film, substitute $u=\phi-eVs/{\rm EOT}$, so that $ds=-({\rm EOT}/eV)\,du$. The minus sign reverses the limits. If $eV\le\phi$,

$$
\int_0^{\rm EOT}\sqrt{\phi-\frac{eVs}{\rm EOT}}\,ds
=\frac{\rm EOT}{eV}\int_{\phi-eV}^{\phi}\sqrt u\,du
=\frac{2\,{\rm EOT}}{3eV}\left[\phi^{3/2}-(\phi-eV)^{3/2}\right].
$$

Let $v=eV/\phi$ and take out $\sqrt\phi$. Then

$$
S=\frac{A\,{\rm EOT}}{\kappa_{\rm ox}}F\,g(v),
\qquad
g(v)=\frac{2}{3v}\left[1-(1-v)^{3/2}\right]\quad(0<v\le1).
\tag{4}
$$

For numerical work at small $v$, this difference of nearly equal numbers can be removed. With $w=\sqrt{1-v}$, use $v=(1-w)(1+w)$ and $1-w^3=(1-w)(1+w+w^2)$:

$$
g=\frac{2(1+w+w^2)}{3(1+w)} ,
$$

which gives $g(0)=1$ directly. The expansion $(1-v)^{3/2}=1-\tfrac32v+\tfrac38v^2+\tfrac1{16}v^3+\cdots$ gives

$$
g=1-\frac v4-\frac{v^2}{24}-\cdots .
$$

To first order this equals $\sqrt{1-v/2}$, so $\phi$ may be replaced by the mean barrier $\phi-eV/2$.

If $eV>\phi$, the electron leaves the barrier inside the film. The lower limit of the $u$ integral is then zero, giving $g=2/(3v)$ and

$$
S=\frac{2A\,{\rm EOT}}{3\kappa_{\rm ox}eV}\,
\kappa\sqrt m\,\phi^{3/2}.
\tag{5}
$$

In this Fowler–Nordheim regime the merit is $\kappa\sqrt m\,\phi^{3/2}$.

The change in the role of the barrier follows from the logarithmic derivative of $S$ at fixed $V$. Since $S\propto\phi^{3/2}-(\phi-eV)^{3/2}$ for $v\le1$,

$$
p=\frac{\partial\ln S}{\partial\ln\phi}
=\frac32\,\frac{1-w}{1-w^3}
=\frac{3}{2(1+w+w^2)} .
$$

As $v$ rises from 0 to 1, $w$ falls from 1 to 0 and $p$ rises from $1/2$ to $3/2$. The powers of $\kappa$ and $m$ stay at 1 and $1/2$.

For a biased stack, let $a_i$ and $b_i$ be the values of $eVs/{\rm EOT}$ at the channel and gate sides of layer $i$. Integrating (1) layer by layer gives

$$
S=\frac{2A\,{\rm EOT}}{3\kappa_{\rm ox}eV}
\sum_i\kappa_i\sqrt{m_i}
\left[(\phi_i-a_i)_+^{3/2}-(\phi_i-b_i)_+^{3/2}\right],
\tag{6}
$$

where $(y)_+$ is $y$ if positive and zero otherwise. This expression omits resonances in any allowed pocket between barriers.

## Leakage and the smallest EOT

The exponent becomes a current once a prefactor is chosen. If no field leaves the back of the channel, its mobile charge per area is $D$. Treat the channel as a hard-walled well of width $L$ with out-of-plane mass $m_0$. Its lowest state has $k=\pi/L$ and velocity $\hbar k/m_0$. One round trip has length $2L$, so

$$
\nu=\frac{\hbar\pi/(m_0L)}{2L}=\frac{\pi\hbar}{2m_0L^2},
\qquad
J\approx D\nu e^{-S}.
\tag{7}
$$

For a leakage limit $J_{\max}$, set $J=J_{\max}$ and take the logarithm. Since $S$ is proportional to EOT at fixed $V$,

$$
{\rm EOT}_{\min}=\frac{\kappa_{\rm ox}}{A F g}
\ln\left(\frac{\varepsilon_0\kappa_{\rm ox}V\nu}{{\rm EOT}_{\min}J_{\max}}\right).
\tag{8}
$$

The unknown on the right sits inside a logarithm, so a few iterations suffice in the example below. The smallest EOT is nearly proportional to $1/(Fg)$.

## Four films on a monolayer channel

The example is an n-type channel like monolayer MoS$_2$, with $L=0.65$ nm, EOT $=1.0$ nm and $V=0.7$ V. The film parameters are rough typical values. The last column uses $J_{\max}=0.01$ A/cm$^2$.

| Film | $\kappa,\ \phi,\ m$ | $F$ (eV$^{1/2}$) | $S$ | EOT$_{\min}$ (nm) |
|---|---|---:|---:|---:|
| HfO$_2$ | 20, 2.0, 0.17 | 11.66 | 27.78 | 0.92 |
| Al$_2$O$_3$ | 8.5, 2.8, 0.25 | 7.11 | 17.46 | 1.43 |
| SiO$_2$ | 3.9, 3.2, 0.45 | 4.68 | 11.60 | 2.12 |
| hBN | 3.5, 2.8, 0.50 | 4.14 | 10.17 | 2.41 |

For HfO$_2$, $t=20\times1.0/3.9=5.13$ nm and $F=20\sqrt{0.17\times2.0}=11.66$. With $v=0.35$ and $g=0.907$,

$$
S=\frac{10.246}{3.9}\times11.66\times0.907=27.8 .
$$

The displacement is 2.42 µC/cm$^2$ and $\nu=4.30\times10^{14}$ s$^{-1}$. Equation (7) gives

$$
J\approx(2.42\times10^{-6})(4.30\times10^{14})e^{-27.78}
=9\times10^{-4}\ {\rm A/cm^2}.
$$

The exponents were tested by solving Poisson's equation and the wave equation through each film at EOTs of 1 and 2 nm. At fixed $V$, the difference in $\ln T$, where $T$ is the transmission, isolates the exponent per nm. The results agree with all four tabulated $S$ values to the digits shown.

The prefactor was tested separately, from the outgoing flux divided by the norm of a state in the 0.65 nm well. For a gate of mass $m_0$ in which the arriving electron has 5 eV of kinetic energy, this gives $1.4\times10^{-3}$ A/cm$^2$ for HfO$_2$. Over the four films the wave currents are about 1.5 to 2 times those of (7), and the film with the larger $F$ always has the smaller current. A factor common to all films does not affect a ranking. Its variation between these films, a factor of about 1.3, is worth about 0.25 in $S$. This depends on the gate, ranging from 0.15 to nearly 0.4 for gate kinetic energies between 10 and 2 eV, so exponents within a few tenths of each other do not settle a ranking.

## A ranking that reverses

Consider a film with round parameters $\kappa=30$, $\phi=0.8$ eV and $m=0.2$. Its $F=12.00$ slightly exceeds the 11.66 of HfO$_2$. At zero bias and EOT $=1$ nm, the wave solution gives exponents of 31.53 and 30.64, in the order of $F$.

At $V=1$ V the low-barrier film has $v=1.25$ and $g=2/(3\times1.25)=0.533$. Equation (4) gives $S=16.81$, against 26.41 for HfO$_2$. The wave solution gives 16.72 and 26.41, so the ranking has reversed. For the low-barrier film this test used EOTs of 2 and 3 nm and a gate matched to the film edge, to keep exit reflections small. The remaining reflection makes the result oscillate by about 0.1 around 16.81 as the thicknesses change. With the metal gate, interference in the allowed region in front of the gate, which (5) omits, makes it swing by about 1, still small against the gap to HfO$_2$. The factor $e^{-S}$ is now larger for the low-barrier film by $e^{9.6}$, about $1.5\times10^4$.

The crossing follows from $g\approx1-v/4$:

$$
12.00\left(1-\frac{V}{3.2}\right)=11.66\left(1-\frac{V}{8.0}\right),
$$

with $V$ in volts, hence $V\approx0.15$ V; the full $g$ of (4) gives 0.14 V. A small advantage in $F$ obtained with a low barrier can thus disappear well below the operating voltage. This is the crossing of the exponents. The prefactors differ as well, and with the escape rate from the well the currents cross near 0.10 V. It also concerns tunnelling alone. At 300 K the 0.8 eV barrier has $\phi/k_{\rm B}T\approx31$, close to its tunnelling exponent near the crossing, so thermally excited electrons add to the leakage of this film. If all in-plane energy helps, they raise its current four- to fivefold at these voltages, against about 1.3-fold for HfO$_2$. That exceeds the zero-bias lead of $e^{0.89}\approx2.4$, so at room temperature the low-barrier film then has no lead to lose.

## The cost of a seed layer

An inert plane offers few bonding sites for the start of film growth. Suppose that a 0.3 nm seed with $\kappa=3.0$, $\phi=2.5$ eV and $m=0.5$ is placed under HfO$_2$. Its EOT is $3.9\times0.3/3.0=0.39$ nm. Holding the total at 1.0 nm leaves 0.61 nm of EOT, or 3.13 nm of HfO$_2$ instead of 5.13 nm. The seed has $F=3.35$ eV$^{1/2}$, so

$$
\bar F=0.39\times3.35+0.61\times11.66=8.42\ {\rm eV^{1/2}} .
$$

At 0.7 V the seed takes $0.39\times0.7=0.273$ V. The HfO$_2$ barrier therefore starts at 1.727 eV and ends at 1.300 eV. In (6) the common factor is $2\times10.246/(3\times3.9\times0.7)=2.502$. The two contributions are

$$
\begin{aligned}
S_{\rm seed}&=2.502\times3.0\sqrt{0.5}\,(2.500^{3/2}-2.227^{3/2})=3.34,\\
S_{\rm HfO_2}&=2.502\times20\sqrt{0.17}\,(1.727^{3/2}-1.300^{3/2})=16.24 .
\end{aligned}
$$

Their sum, taken before rounding, is 19.59, a loss of 8.19 from the unseeded film. The wave calculation gives 6.2 A/cm$^2$, which is $4.4\times10^3$ times the HfO$_2$ value. The exponent accounts for a factor of $e^{8.19}\approx3.6\times10^3$, and the prefactor for the rest.

This penalty comes from holding total EOT fixed. If the seed were added without thinning the HfO$_2$, the exponent at vanishing bias would rise and the capacitance would fall. For a fixed required exponent at low bias, let $E_0$ be the unseeded EOT, $E_{\rm s}$ the seed's EOT, and $E$ the new total. Equation (3) gives

$$
(E-E_{\rm s})F+E_{\rm s}F_{\rm s}=E_0F
\quad\Longrightarrow\quad
E-E_0=E_{\rm s}\left(1-\frac{F_{\rm s}}F\right).
$$

Here the increase is $0.39(1-3.35/11.66)=0.28$ nm. The calculation at 0.7 V and fixed leakage gives nearly the same increase, 0.29 nm before the end values are rounded to 0.92 and 1.20 nm.

## Where real films depart from the model

The chosen EOT and voltage lie in the range of scaled logic transistors, but the film parameters depend on deposition and interface. The HfO$_2$ field is 1.36 MV/cm, against a rough strength of 4 MV/cm. For hBN the figures are 7.8 and 10 MV/cm, so the margin against breakdown is small, though at this EOT its tunnelling current is already far above the leakage limit. At 0.90 nm, hBN is also only about three atomic layers thick, and bulk values of $\kappa$ and $\phi$ are uncertain there. Deposited films can also contain traps, which the model leaves out. Take a trap that divides the exponent equally and has capture area $a$. For channel density $n$, its capture rate is about $na\nu e^{-S/2}$. Here $na=0.15$ for $a=1$ nm$^2$, so capture is slower than release and limits the current. For $N$ such traps per area,

$$
\frac{J_{\rm trap}}{J}\approx
\frac{N(na)\nu e^{-S/2}}{n\nu e^{-S}}=Na\,e^{S/2}.
$$

This order-of-magnitude estimate reaches one at $N\approx9\times10^7$ cm$^{-2}$, about one suitably placed and aligned trap per square micrometre. At $10^{11}$ cm$^{-2}$ it gives a thousandfold increase. Equation (7) is then an estimate of the intrinsic leakage, not of the device leakage.

Other omissions change the HfO$_2$ result as follows, each taken separately:

- **Dispersion.** A two-band form multiplies $q^2$ by $1-\phi(x)/E_g$. With $E_g=5.8$ eV, $S$ falls to 23.45 and $e^{-S}$ rises about 75-fold. This correction applies if $m$ is a band-edge mass. A mass fitted to tunnelling with the parabolic form already contains some of it.
- **Image force.** Lowering the barrier by $e^2/(16\pi\varepsilon_0\kappa_{\rm opt}d)$ at distance $d$ from the gate, with $\kappa_{\rm opt}=4$, reduces $S$ to 26.70. The factor is about 3. This counts the gate side only; an equal image term at the channel side would raise it to about 8.
- **Barrier error.** A barrier lower by 0.1 eV reduces $S$ by 0.86, a factor of 2.4.
- **Filling and temperature.** At 358 K the current rises by a factor of about 1.5 if all in-plane energy helps tunnelling. Emission over the full barrier has exponent $\phi/k_{\rm B}T=64.8$, so it remains far weaker than tunnelling here.

In-plane momentum needs separate care. The channel valley lies at 13.3 nm$^{-1}$, while $q=2.99$ nm$^{-1}$ in HfO$_2$ at zero bias. If momentum were conserved in an isotropic parabolic branch centred at zero, $q^2$ would gain the square of the valley momentum, and the decay would be much faster. That extrapolation lies far outside the effective-mass range, so it gives no reliable current. For a crystalline film aligned with the channel, $q$ should instead come from the film's complex band structure at the channel momentum. The integral $S=2\int q\,dx$ still applies, but $\kappa\sqrt{m\phi}$ need not.

The numerical output lists the remaining currents, fields and intermediate values.

## Table of computed values

```
EOT 1.0 nm, film voltage 0.7 V, k_ox 3.9
2 sqrt(2 m0)/hbar = 10.246 nm^-1 eV^-1/2
displacement = 2.42 uC/cm2
channel density = 1.51e+13 cm^-2
channel width 0.65 nm, attempt rate nu = 4.30e+14 s^-1
HfO2: kappa 20.0, phi 2.0 eV, m 0.17, t 5.13 nm
  F 11.66 eV^1/2, g 0.907, S(0) 30.64
  S(V) formula 27.78, wave 27.78
  J simple 9.0e-04, wave 1.4e-03 A/cm2
  field 1.36, rough strength 4 MV/cm
  smallest EOT at 0.01 A/cm2: 0.92 nm
Al2O3: kappa 8.5, phi 2.8 eV, m 0.25, t 2.18 nm
  F 7.11 eV^1/2, g 0.935, S(0) 18.68
  S(V) formula 17.46, wave 17.46
  J simple 2.7e+01, wave 4.2e+01 A/cm2
  field 3.21, rough strength 7 MV/cm
  smallest EOT at 0.01 A/cm2: 1.43 nm
hBN: kappa 3.5, phi 2.8 eV, m 0.5, t 0.90 nm
  F 4.14 eV^1/2, g 0.935, S(0) 10.88
  S(V) formula 10.17, wave 10.17
  J simple 4.0e+04, wave 7.9e+04 A/cm2
  field 7.80, rough strength 10 MV/cm
  smallest EOT at 0.01 A/cm2: 2.41 nm
SiO2: kappa 3.9, phi 3.2 eV, m 0.45, t 1.00 nm
  F 4.68 eV^1/2, g 0.943, S(0) 12.30
  S(V) formula 11.60, wave 11.60
  J simple 9.6e+03, wave 1.8e+04 A/cm2
  field 7.00, rough strength 12 MV/cm
  smallest EOT at 0.01 A/cm2: 2.12 nm
HfO2 power of phi: formula 0.611, wave 0.611
low-barrier film: kappa 30.0, phi 0.8 eV, m 0.2, F 12.00 eV^1/2
wave S at 0 V: low-barrier 31.53, HfO2 30.64
wave S at 1 V: low-barrier 16.72, HfO2 26.41
formula S at 1 V: low-barrier 16.81, HfO2 26.41
seed: t 0.3 nm, kappa 3.0, phi 2.5 eV, m 0.5
seed EOT 0.39 nm, F 3.35 eV^1/2
HfO2 above seed: t 3.13 nm; mean F 8.42 eV^1/2
seeded stack: S(0) 22.12, S(V) 19.59
seeded stack J 6.2e+00 A/cm2, 4.4e+03 times HfO2 alone
seeded stack smallest EOT 1.20 nm
image force (optical kappa 4.0): S 27.78 -> 26.70
two-band dispersion (gap 5.8 eV): S 27.78 -> 23.45
channel filling 36 meV (in-plane mass 0.5, 4-fold)
filling and heat at 358 K: J times at most 1.51
phi/kT at 358 K = 64.8 (over-barrier exponent)
traps (1 nm2 each) matter above about 9e+07 cm^-2
barrier lower by 0.1 eV: S falls by 0.86
valley momentum 13.3 nm^-1 (lattice 0.316 nm), film q 2.99 nm^-1
```
